Why metal contacts deplete p-GaN:Mg according to its net acceptor density

**What goes wrong**

A Hall measurement on magnesium-doped gallium nitride may give a hole density near 2×10¹⁷ cm⁻³ when the layer holds 10¹⁹ cm⁻³ active acceptors. Put the hole density into the depletion formula for a high-barrier contact and the width comes out near 100 nm. For the example below the true value is 14 nm, and the field at the metal is about seven times larger than the wrong width implies. The converse error is to read the slope of a capacitance-voltage plot as a hole density, which here overstates it 47 times.

Both errors assume that the acceptors are ionized to the same degree in the neutral bulk and under the metal. Band bending moves the acceptor level below the Fermi level, and the acceptors there become ionized. The width then follows the net density N = N_A − N_D, where N_A counts electrically active acceptors (those not bound to hydrogen) and N_D counts compensating donors. It follows N_A itself when compensation is weak.

**Occupancy in the bulk and under the metal**

Let ξ = E_F − E_V be the height of the Fermi level above the local valence band edge, with bulk value ξ₀. The acceptor level lies E_A above the band edge and has degeneracy factor g = 4. The ionized fraction is

f = 1/{1 + g exp[(E_A − ξ)/kT]}.

Take a contact with rough values typical of p-GaN: N_A = 10¹⁹ cm⁻³, N_D = 3×10¹⁷ cm⁻³, E_A = 0.18 eV, relative permittivity 10, hole mass 1.5 electron masses and T = 300 K, so that kT/q = 0.02585 V. Holes follow Boltzmann statistics, p = N_v exp(−ξ/kT), and all donors are ionized. Neutrality requires

p₀ + N_D = f₀N_A,

which gives ξ₀ = 0.140 eV, p₀ = 2.05×10¹⁷ cm⁻³ and f₀ = 5.05 %. The Fermi level lies 0.04 eV below the acceptor level, so most acceptors keep their hole.

A metal with a hole barrier φ_B (the value of ξ at the interface) bends the bands downward. Let V(x) ≥ 0 be this bending in volts at depth x, zero in the bulk and V_s at the metal. In equilibrium E_F is flat, so ξ = ξ₀ + qV. With u = qV/kT and

a = g exp[(E_A − ξ₀)/kT] = (1 − f₀)/f₀,

the local densities are

N_A f = N_A/(1 + a e⁻ᵘ),  p = p₀e⁻ᵘ.

Half the acceptors are ionized where a e⁻ᵘ = 1, that is, at V = (kT/q) ln a = 0.076 V. With φ_B = 2.0 eV the total bending is V_s = 2.00 − 0.14 = 1.86 V, so the change from 5 % to nearly full ionization uses up a small part of it. No electric field appears in f: the position of the level relative to E_F is sufficient.

**From occupancy to width**

Downward bending of electron energies means a higher electrostatic potential, so V is that potential measured from the bulk. The charge density is q(p + N_D − N_A f), and Poisson's equation reads

V″ = (q/ε)[N_A/(1 + a e⁻ᵘ) − N_D − p₀e⁻ᵘ].

Multiply by 2V′. The left side becomes the derivative of (V′)². Integrate from the bulk, where V and V′ vanish, using dV = (kT/q)du. With the field F = −V′,

F² = (2kT/ε) ∫₀ᵘ [N_A/(1 + a e⁻ʷ) − N_D − p₀e⁻ʷ] dw.

For the acceptor term, multiply numerator and denominator by eʷ:

∫₀ᵘ eʷ/(eʷ + a) dw = ln[(eᵘ + a)/(1 + a)] = u + ln(1 + a e⁻ᵘ) + ln f₀,

because 1 + a = 1/f₀. Hence

F² = (2kT/ε){N_A[u + ln f₀ + ln(1 + a e⁻ᵘ)] − N_D u − p₀(1 − e⁻ᵘ)}.

At the metal a e⁻ᵘ and e⁻ᵘ are negligible when the bending is many kT/q beyond half ionization. What remains is

F_s² = (2kT/ε)[N u_s − N_A ln(1/f₀) − p₀] = (2qN/ε)(V_s − V_c),

V_c = (kT/q)[N_A ln(1/f₀) + p₀]/N.

With full ionization V_c would be kT/q. Incomplete ionization therefore enlarges a fixed voltage offset and leaves the density multiplying V_s untouched.

The charge per area is Q = εF_s, so Q² = 2εqN(V_s − V_c). Differentiating with respect to V_s gives 2QC = 2εqN for the quasi-static capacitance C = dQ/dV_s. The width defined by C = ε/W is then

W = εQ/(εqN) = Q/(qN) = √[2ε(V_s − V_c)/(qN)].

In the example, V_c = 0.02585 × (10 × 2.986 + 0.205)/9.7 = 0.080 V, with densities in 10¹⁸ cm⁻³ and 2.986 = ln(1/f₀). Then

W = √[2 × 8.854×10⁻¹¹ × 1.780/(1.602×10⁻¹⁹ × 9.7×10²⁴)] m = 14.2 nm,

and F_s = qNW/ε = 2.5 MV/cm. As a test, Poisson's equation was solved by finite differences with the Fermi occupancy at each point, and C was taken from the change of charge with V_s. This gave 14.241 nm, the same as the formula to the digits shown. Refining the mesh from 0.10 to 0.05 nm moved it by 2×10⁻⁵ nm.

In that solution 99.8 % of the acceptors are ionized at 10 nm, half at 13.6 nm and 9 % at 20 nm. The edge is several nanometres wide, yet W is well defined because C defines it.

**Why the bulk fraction drops out**

V_s and V_c both depend on the bulk state, but the dependence nearly cancels. Taking the logarithm of (1 − f₀)/f₀ = g exp[(E_A − ξ₀)/kT] gives

kT ln(1/f₀) = E_A − ξ₀ + kT ln g − kT ln(1 − f₀).

Insert this and qV_s = φ_B − ξ₀ into q(V_s − V_c), writing N_A/N = 1 + N_D/N. The two terms in ξ₀ cancel:

q(V_s − V_c) = φ_B − E_A − kT ln g + kT{ln(1 − f₀) − [N_D ln(1/f₀) + p₀]/N}.

The last term is −0.004 eV here. For weak compensation and small f₀ it may be dropped:

W ≈ √[2ε(φ_B − E_A − kT ln g)/(q²N)].

This gives 14.26 nm. The useful bending is counted from the point where the acceptor level meets the Fermi level, apart from kT ln g, and the bulk fraction has no say in where that happens.

The following comparisons hold the barrier and permittivity fixed.
- Raising E_A from 0.14 to 0.22 eV cuts the bulk hole density ninefold, from 5.5×10¹⁷ to 6.2×10¹⁶ cm⁻³, but W by about 2 %, from 14.4 to 14.1 nm.
- Heating to 450 K raises f₀ from 5 to 15 % and changes W by less than 1 %.
- Raising N_A from 10¹⁸ to 10¹⁹ cm⁻³, with N_D/N_A held at 3 %, shrinks W from 45.0 to 14.2 nm. That is a factor 3.16, or √10. The bulk ionized density rises 4.41 times, which would have given a factor 2.10.

**What frozen acceptors would do**

Suppose each acceptor kept its bulk occupancy. The net negative charge density would be q(f₀N_A − N_D − p) = qp₀(1 − e⁻ᵘ), by neutrality. The same integration gives F² = (2kTp₀/ε)(u − 1 + e⁻ᵘ), and for large u

W_frozen = √[2ε(V_s − kT/q)/(qp₀)] = 99 nm.

This is seven times the true width at the same V_s. The only change is the frozen occupancy, so the change of occupancy under bending is what makes the real layer thin.

**Where the result fails**

For bending well below kT/q the bulk ionization does matter. Since df/du = f(1 − f), the bracket in Poisson's equation becomes [N_A f₀(1 − f₀) + p₀]u to first order. The bending then decays exponentially over the length

λ = √{εkT/(q²[N_A f₀(1 − f₀) + p₀])},

about 4.6 nm here. This screening tail lies behind every depletion layer in the model.

Low barriers fall in between. With φ_B = 0.4 eV, V_s is 0.26 V and W is 4.5 nm; leaving out V_c would give 5.4 nm. Forward bias reduces V_s and has the same effect.

**Capacitance measured too fast**

A small signal that is too fast for the acceptors moves free holes alone. The steady bias still sets the acceptor charge. A change δV alters the hole density by −(qp/kT)δV, so

δV″ = [q²p(x)/(εkT)] δV.

The signal must reach into the tail to find holes, and the apparent width is W + Δ. For large bending, Δ does not depend on bias: F is a function of V alone, so a larger V_s shifts the edge rigidly deeper, and the added region contains almost no holes. The numerical solution gives Δ = 12.2 nm at both zero and 0.5 V reverse bias, so the apparent width at zero bias is 26.5 nm, almost twice W.

The usual analysis takes the density from 2ε/(q dW²/dV_s). Since dW/dV_s = ε/(qNW), using W + Δ in place of W yields

N_apparent = N W/(W + Δ).

Between 0 and 0.5 V the slow signal returns 9.7×10¹⁸ cm⁻³, which is N, and the fast one 5.4×10¹⁸ cm⁻³.

An estimate of the dividing frequency follows from detailed balance. If an ionized acceptor captures holes at the rate σvp, with cross-section σ and mean thermal speed v, a neutral one must emit at the rate e = σvp f/(1 − f). Inserting p and f gives

e = σvN_v exp(−E_A/kT)/g.

With p held fixed, a disturbed occupancy relaxes at the rate e + σvp = e/f. This rises from e, where ionization is complete, to e/f₀ or about 20e in the bulk. The passage from slow to fast is therefore spread out, and e/2π marks its onset. For an assumed σ of 10⁻¹⁵ cm², e is about 10⁸ s⁻¹ and e/2π is 15 MHz. With this relaxation included in the equation for δV, half the capacitance step is passed near 250 MHz. Both frequencies scale with σ, which is poorly known, and fall on cooling. They also leave out the field at the depletion edge, about 0.2 MV/cm at half ionization, which helps a hole escape from a charged acceptor (the Poole-Frenkel effect). Scaling the emission and capture rates by the Poole-Frenkel factor of the local field raises the second frequency about 13 times in the three-dimensional form of the effect and about 70 times in the one-dimensional form; at such gigahertz frequencies hole transport through the edge, left out here, also matters. For the assumed σ both values are probably too low, by an uncertain factor. The remedy is to lower the frequency until C reaches its upper, low-frequency plateau. A flat C over a limited range is not enough, since the fast limit is flat too: with σ = 10⁻²⁰ cm² the model gives ε/C = 26.5 nm at both 0.3 and 3 MHz, 16.5 nm at 1 kHz and 14.2 nm at 10 Hz. A fall of C with frequency does not by itself show that the acceptors lag, because series resistance has the same effect: 4 kΩ in series with 200 pF halves the measured parallel capacitance near 0.2 MHz.

**Real contacts**

Magnesium densities near 10¹⁹ cm⁻³ and binding energies near 0.2 eV are ordinary for p-GaN. Reported hole barriers scatter widely, and 2 eV stands for a strongly rectifying contact, not for a good ohmic one. The dopant charge is not smooth, as the model assumes. A cube of side W holds 28 net acceptors; if they are placed at random, their number scatters by 1/√28, or 19 %, and the local width by roughly 10 %. The smooth picture is weaker still in the tail: λ equals the mean acceptor spacing of 4.6 nm, and bulk holes lie about 17 nm apart, more than Δ, so λ, Δ and the fast-signal density are mean-field estimates. Hydrogen left after activation lowers N: with half the acceptors passivated and weak compensation, W grows by about √2. A permittivity of 9 instead of 10 gives 13.5 nm. Field-assisted ionization can do no more than complete the ionization, which bounds W = Q/(qN) by √[2εV_s/(qN)] = 14.6 nm at the same V_s. At a given Fermi level, Boltzmann statistics overstate the bulk hole density by 0.2 %.

Reverse bias adds to V_s as long as the current is small. A field of 3.3 MV/cm, a rough breakdown value for thick layers, is reached at about 1.3 V in this model. The total bending is then 3.2 V, and the energy a carrier can gain from it is below the gap of about 3.4 eV, too little for impact ionization. The model therefore does not fix the largest usable bias. In a real contact, leakage through defects or through patches of lower barrier, both absent here, may set it. For a parabolic barrier of height qU, the tunnelling exponent is W√(2mqU)/ħ. With W² = 2εU/(qN) it equals qU/E₀₀, where

E₀₀ = (qħ/2)√[N/(mε)] = 15 meV,

or 0.58 kT. Tunnelling therefore cannot be neglected beside thermal emission over the barrier, and may far exceed it. Summed over energies with this WKB transmission through the computed band profile, and without image-force lowering, the tunnelling flux at zero bias is about 10⁴ times the thermal one, although for a 2 eV barrier even their sum is below 10⁻²² A/cm². The hole density in place of N would give about 2 meV and a ratio near 2, missing this large factor. The value 15 meV takes the density-of-states mass for m; the mass that governs tunnelling may differ, and since E₀₀ varies as m^(−1/2), a mass of 0.5 electron masses would give 26 meV.

**What to do**

For width, field and tunnelling under a strongly bent contact, use the net active acceptor density. For sheet resistance, use the hole density. When a capacitance slope and a Hall measurement disagree by a factor of tens, incomplete ionization can account for it, and neither need be wrong. Before taking the slope as N_A − N_D, confirm that the signal is slow enough and the leakage small. This reading also assumes that the donors stay ionized under the metal. Deep donors that become neutral there would raise the charge density toward N_A, a change of 3 % in the example but a large one under strong compensation. The numerical output lists most of the values used here.

Numbers as computed

```
Inputs: NA = 1.00e+19, ND = 3.00e+17 cm^-3
Inputs: EA = 0.18 eV, barrier = 2.00 eV, g = 4
Inputs: T = 300 K, eps_r = 10.0, hole mass = 1.5 m_e
Thermal voltage kT/q = 0.02585 V
Valence-band density Nv = 4.610e+19 cm^-3
Bulk E_F - E_V = 0.1400 eV
Bulk hole density p0 = 2.051e+17 cm^-3
Bulk ionized fraction f0 = 5.05 %
Bulk holes per acceptor = 2.05 %
Band bending Vs = 1.8600 V, offset Vc = 0.0801 V
Vs - Vc = 1.7799 V
(barrier - EA - kT ln g)/q = 1.7842 V
Largest error of first integral = 4.6e-05 (relative)
Width, numerical dQ/dV = 14.241 nm
Width, formula = 14.241 nm
Width, bulk-fraction-free formula = 14.258 nm
Shift of width, mesh 0.10 to 0.05 nm = -2.2e-05 nm
Bending at half ionization = 0.0758 V (formula 0.0758 V)
Depth of 90 % ionization = 11.78 nm
Depth of 50 % ionization = 13.55 nm
Depth 5 nm: V = 0.8296 V, ionized = 100.00 %
Depth 10 nm: V = 0.2380 V, ionized = 99.81 %
Depth 15 nm: V = 0.0507 V, ionized = 27.43 %
Depth 20 nm: V = 0.0152 V, ionized = 8.73 %
Depth 30 nm: V = 0.0016 V, ionized = 5.36 %
Field at metal = 2.500 MV/cm
Width if occupancy stayed at bulk value = 99.4 nm
Ratio of that width to true width = 6.98
Slow width at 0.5 V reverse bias = 16.118 nm
Fast widths at 0 and 0.5 V = 26.482, 28.358 nm
Edge length at 0 and 0.5 V = 12.241, 12.241 nm
Density from slow 1/C^2 slope = 9.700e+18 cm^-3
Density from fast 1/C^2 slope = 5.370e+18 cm^-3
EA 0.14 eV: f0 = 8.51 %, p0 = 5.51e+17 cm^-3, W = 14.394 nm
EA 0.22 eV: f0 = 3.62 %, p0 = 6.18e+16 cm^-3, W = 14.082 nm
T 450 K: f0 = 14.77 %, p0 = 1.18e+18 cm^-3, W = 14.133 nm
NA 1e18 cm^-3: f0 = 11.44 %, p0 = 8.44e+16 cm^-3, W = 44.998 nm
Exponent of W against NA, 1e18 to 1e19 cm^-3 = -0.4997
Ratio of bulk ionized densities for that step = 4.41
Barrier 0.4 eV: Vs = 0.2600 V, W = 4.531 nm, without Vc 5.443 nm
Upper bound of width, full ionization = 14.558 nm
Net acceptors in a cube of side W = 28.0
Random-placement scatter of local width = 9.4 %
Mean acceptor spacing NA^(-1/3) = 4.64 nm
Boltzmann error of bulk hole density = 0.16 %
Tunnelling energy E00 = 14.93 meV, E00/kT = 0.58
Image-force lowering = 0.190 eV
Width with eps_r = 9 = 13.510 nm
Reverse bias for rough breakdown field 3.3 MV/cm = 1.32 V
Emission rate for assumed 1e-15 cm^2 = 9.58e+07 1/s
Emission corner frequency = 15.3 MHz
```
